# Single-film ellipsometry as a quadratic, with imaginary thickness as consistency test: test program

```python
# Result under test: for one film with known indices, rho = r_p/r_s = tan(Psi) exp(i Delta)
# obeys A X^2 + B X + C = 0 in the round-trip factor X = exp(-i kappa d), where
#   A = b e (rho a - c),  B = rho (e + a b c) - (b + a c e),  C = rho c - a,
# a, b: p coefficients of the ambient/film and film/substrate interfaces; c, e: the s ones;
# kappa = 4 pi q1 / wavelength, q = sqrt(N^2 - N0^2 sin^2(angle)), d = thickness.
# A correct model and perfect data give a real d; Im d is the consistency test.
# Convention: time factor exp(+i omega t), N = n - i k. Lengths in nm.
# Independent road: Maxwell's first-order equations exponentiated through the layers.
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq

WAVELENGTH, ANGLE = 632.8, 70.0
N_AIR, N_OXIDE, N_SILICON = 1.0, 1.46, 3.88 - 0.02j
N_WRONG = 1.50
SIGMA_PSI, SIGMA_DELTA = 0.02, 0.05      # degrees


def maxwell_r(layers, angle=ANGLE, substrate=N_SILICON, ambient=N_AIR):
    """r_p and r_s from the tangential fields; layers = [(index, thickness)], top first."""
    k0 = 2 * np.pi / WAVELENGTH
    s2 = (ambient * np.sin(np.radians(angle))) ** 2
    result = []
    for pol in "ps":
        def weight(n):
            return complex(n) ** 2 if pol == "p" else 1.0 + 0j

        def normal(n):
            return np.sqrt(complex(n) ** 2 - s2)
        field = np.array([1.0, normal(substrate) / weight(substrate)], complex)
        for n, thick in reversed(layers):
            g, q = weight(n), normal(n)
            field = expm(1j * k0 * thick * np.array([[0, g], [q * q / g, 0]])) @ field
        y = normal(ambient) / weight(ambient)
        result.append((y * field[0] - field[1]) / (y * field[0] + field[1]))
    return result


def maxwell_rho(layers, **kw):
    rp, rs = maxwell_r(layers, **kw)
    return rp / rs


def interface_set(film, angle=ANGLE, substrate=N_SILICON, ambient=N_AIR):
    """Interface coefficients a, b, c, e and kappa."""
    eps = [complex(n) ** 2 for n in (ambient, film, substrate)]
    s2 = eps[0] * np.sin(np.radians(angle)) ** 2
    q = [np.sqrt(x - s2) for x in eps]

    def p(i, j):
        return (eps[j] * q[i] - eps[i] * q[j]) / (eps[j] * q[i] + eps[i] * q[j])

    def s(i, j):
        return (q[i] - q[j]) / (q[i] + q[j])
    return p(0, 1), p(1, 2), s(0, 1), s(1, 2), 4 * np.pi * q[1] / WAVELENGTH


def quadratic(rho, film, **kw):
    a, b, c, e, _ = interface_set(film, **kw)
    return b * e * (rho * a - c), rho * (e + a * b * c) - (b + a * c * e), rho * c - a


def phase_roots(rho, film, **kw):
    A, B, C = quadratic(rho, film, **kw)
    root = np.sqrt(B * B - 4 * A * C)
    root = np.where((np.conj(B) * root).real < 0, -root, root)
    t = -(B + root) / 2                  # avoids cancellation
    return np.array([t / A, C / t])


def thicknesses(rho, film, **kw):
    """Both complex thicknesses, real part moved to the first period."""
    kappa = interface_set(film, **kw)[4]
    d = 1j * np.log(phase_roots(rho, film, **kw)) / kappa
    return d + np.where(d.real < 0, 2 * np.pi / kappa, 0)


def ordered(rho, film):
    """Thickness with the smaller |Im d| first."""
    d = thicknesses(rho, film)
    first = np.abs(d[0].imag) < np.abs(d[1].imag)
    return np.where(first, d[0], d[1]), np.where(first, d[1], d[0])


def log_slope(film, thick):
    """d ln(rho) / d thickness from the interface coefficients."""
    a, b, c, e, kappa = interface_set(film)
    X = np.exp(-1j * kappa * thick)
    return -1j * kappa * X * (b / (a + b * X) + c * e / (1 + c * e * X)
                              - a * b / (1 + a * b * X) - e / (c + e * X))


def angles_of(rho):
    return np.degrees(np.arctan(abs(rho))), np.degrees(np.angle(rho)) % 360


def rho_of(psi, delta):
    return np.tan(np.radians(psi)) * np.exp(1j * np.radians(delta))


def sigma_thickness(thick):
    """Standard deviations of Re d and Im d by linear propagation."""
    psi = np.radians(angles_of(maxwell_rho([(N_OXIDE, thick)]))[0])
    L = log_slope(N_OXIDE, thick)
    w = np.array([2 / np.sin(2 * psi) / L * np.radians(SIGMA_PSI),
                  1j / L * np.radians(SIGMA_DELTA)])
    return np.hypot(*w.real), np.hypot(*w.imag)


# Random systems: true X is a root; the other root's complex thickness also gives rho.
rng = np.random.default_rng(5)
worst_root = worst_other = 0.0
for trial in range(40):
    film = rng.uniform(1.3, 2.5) - 1j * rng.choice([0.0, 0.05])
    sub = rng.uniform(2.8, 4.5) - 1j * rng.uniform(0, 1)
    ang, thick = rng.uniform(40, 75), rng.uniform(10, 400)
    rho = maxwell_rho([(film, thick)], angle=ang, substrate=sub)
    X = phase_roots(rho, film, angle=ang, substrate=sub)
    kappa = interface_set(film, angle=ang, substrate=sub)[4]
    miss = np.abs(X / np.exp(-1j * kappa * thick) - 1)
    worst_root = max(worst_root, miss.min())
    d_other = 1j * np.log(X[np.argmax(miss)]) / kappa
    again = maxwell_rho([(film, d_other)], angle=ang, substrate=sub)
    worst_other = max(worst_other, abs(again / rho - 1))
assert worst_root < 1e-6 and worst_other < 1e-6

print(f"random systems: worst relative miss of true X {worst_root:.1e}")
print(f"random systems: worst relative rho miss, other root {worst_other:.1e}")
print(f"wavelength {WAVELENGTH} nm, angle {ANGLE} deg")
print(f"indices: oxide {N_OXIDE}, silicon {N_SILICON:.2f}, wrong oxide {N_WRONG}")

# Main example
D_TRUE = 100.0
rho_ideal = maxwell_rho([(N_OXIDE, D_TRUE)])
psi, delta = (round(float(v), 2) for v in angles_of(rho_ideal))
rho_data = rho_of(psi, delta)
a, b, c, e, kappa = interface_set(N_OXIDE)
period = (2 * np.pi / kappa).real
assert abs(maxwell_rho([(N_OXIDE, D_TRUE + period)]) / rho_ideal - 1) < 1e-9
print(f"true thickness {D_TRUE} nm; data Psi {psi:.2f} deg, Delta {delta:.2f} deg")
print(f"rho of data {rho_data:.5f}")
print(f"a {a:.5f}, b {b:.5f}")
print(f"c {c:.5f}, e {e:.5f}")
print(f"kappa {kappa.real:.6f} 1/nm, period {period:.3f} nm")
A, B, C = quadratic(rho_data, N_OXIDE)
print(f"A {A:.5f}, B {B:.5f}, C {C:.5f}")
for X, d in zip(phase_roots(rho_data, N_OXIDE), thicknesses(rho_data, N_OXIDE)):
    print(f"root X {X:.5f}, |X| {abs(X):.5f}, d {d:.3f} nm")

# Second root over a whole period
scan = np.linspace(1, period - 1, 200)
other_im = [abs(ordered(maxwell_rho([(N_OXIDE, t)]), N_OXIDE)[1].imag) for t in scan]
print(f"second root over one period: smallest |Im d| {min(other_im):.2f} nm")

# Error propagation: slope against finite difference, spreads against sampling
D_THIN = 3.0
for thick in (D_TRUE, D_THIN):
    h = 1e-3
    numeric = np.log(maxwell_rho([(N_OXIDE, thick + h)])
                     / maxwell_rho([(N_OXIDE, thick - h)])) / (2 * h)
    assert abs(numeric / log_slope(N_OXIDE, thick) - 1) < 1e-5
    p0, d0 = angles_of(maxwell_rho([(N_OXIDE, thick)]))
    noisy = rho_of(p0 + SIGMA_PSI * rng.standard_normal(20000),
                   d0 + SIGMA_DELTA * rng.standard_normal(20000))
    sample = ordered(noisy, N_OXIDE)[0]
    s_re, s_im = sigma_thickness(thick)
    # 20000 samples fix a standard deviation to about 0.5 percent
    assert abs(sample.real.std() / s_re - 1) < 0.03
    assert abs(sample.imag.std() / s_im - 1) < 0.03
    print(f"{thick:.0f} nm film: sigma Re d {s_re:.4f} nm, sigma Im d {s_im:.4f} nm"
          f" (sampled {sample.real.std():.4f}, {sample.imag.std():.4f})")
print(f"assumed errors: Psi {SIGMA_PSI} deg, Delta {SIGMA_DELTA} deg")

# Right and wrong index on the main example
limit = 2 * sigma_thickness(D_TRUE)[1]
good, bad = ordered(rho_data, N_OXIDE)[0], ordered(rho_data, N_WRONG)[0]
assert abs(good.imag) < limit < abs(bad.imag)
print(f"100 nm film: limit on |Im d| {limit:.4f} nm")
print(f"  index {N_OXIDE}: d {good:.4f} nm; index {N_WRONG}: d {bad:.4f} nm")


def index_slope(thick):
    """Change of inferred d per unit error of assumed index, from Maxwell fields only."""
    hn, hd = 1e-4, 1e-3
    by_n = (maxwell_rho([(N_OXIDE + hn, thick)]) - maxwell_rho([(N_OXIDE - hn, thick)])) / (2 * hn)
    by_d = (maxwell_rho([(N_OXIDE, thick + hd)]) - maxwell_rho([(N_OXIDE, thick - hd)])) / (2 * hd)
    return -by_n / by_d


hn = 1e-4
from_roots = (ordered(rho_ideal, N_OXIDE + hn)[0] - ordered(rho_ideal, N_OXIDE - hn)[0]) / (2 * hn)
assert abs(from_roots / index_slope(D_TRUE) - 1) < 1e-3
for thick in (D_THIN, 50.0, D_TRUE, period / 2, 200.0, period):
    sl = index_slope(thick)
    print(f"d {thick:.1f} nm: change of d per 0.01 of index {0.01 * sl:.4f} nm")
for thick in (D_THIN, D_TRUE):
    detect = 2 * sigma_thickness(thick)[1] / abs(index_slope(thick).imag)
    print(f"d {thick:.0f} nm: index error reaching the limit (linear) {detect:.4f}")

# Varying the index until Im d vanishes
n_fit = brentq(lambda n: float(ordered(rho_data, n)[0].imag), 1.44, 1.48)
d_fit = ordered(rho_data, n_fit)[0].real
assert abs(n_fit - N_OXIDE) < 0.005
print(f"Im d = 0 by varying index: index {n_fit:.5f}, d {d_fit:.3f} nm")

# Thin film: wrong index passes
thin_bad = ordered(maxwell_rho([(N_OXIDE, D_THIN)]), N_WRONG)[0]
thin_limit = 2 * sigma_thickness(D_THIN)[1]
assert abs(thin_bad.imag) < thin_limit
print(f"3 nm film, index {N_WRONG}: d {thin_bad:.5f} nm, limit {thin_limit:.4f} nm")

# Thin-film law with the complex substrate, and order of Im d with a real substrate
e0, e1, e2 = (complex(n) ** 2 for n in (N_AIR, N_OXIDE, N_SILICON))
S = e0 * np.sin(np.radians(ANGLE)) ** 2
law = (-1j * 4 * np.pi / WAVELENGTH * np.sqrt(e0 - S) * S * (e2 - e1) * (e1 - e0)
       / ((e2 - e0) * e0 * e1 * (1 - S / e0 - S / e2)))
tiny = 1e-3
numeric = np.log(maxwell_rho([(N_OXIDE, tiny)]) / maxwell_rho([])) / tiny
assert abs(numeric / law - 1) < 1e-3
real_sub = N_SILICON.real
inferred = []
for thick in (0.4, 0.2):
    rho = maxwell_rho([(N_OXIDE, thick)], substrate=real_sub)
    both = thicknesses(rho, N_WRONG, substrate=real_sub)
    inferred.append(both[np.argmin(np.abs(both.imag))])


def strength(n):
    return (real_sub ** 2 - n ** 2) * (n ** 2 - N_AIR ** 2) / n ** 2


scale = strength(N_OXIDE) / strength(N_WRONG)
im_ratio = inferred[0].imag / inferred[1].imag
assert abs(inferred[1].real / 0.2 - scale) < 2e-3
assert abs(im_ratio - 4) < 0.1           # next order in d remains
print(f"thin-film slope of ln rho {law:.5f} 1/nm (numeric {numeric:.5f})")
print(f"real substrate: thickness scale factor {scale:.5f}, Im d ratio on doubling d {im_ratio:.3f}")

# Half-wave film: exactly blind to an error of the real film index
X_half = phase_roots(maxwell_rho([(N_OXIDE, period)]), N_WRONG)
period_wrong = (2 * np.pi / interface_set(N_WRONG)[4]).real
assert np.abs(X_half - 1).min() < 1e-8
print(f"half-wave film {period:.3f} nm, index {N_WRONG}: |X-1| {np.abs(X_half - 1).min():.1e},"
      f" d {period_wrong:.3f} nm")

# Absorbing model film: the order is selected
N_ABS, D_ABS = 1.9 - 0.02j, 400.0
k_abs = interface_set(N_ABS)[4]
X_abs = phase_roots(maxwell_rho([(N_ABS, D_ABS)]), N_ABS)
table = 1j * np.log(X_abs)[:, None] / k_abs + np.arange(5) * 2 * np.pi / k_abs
row, col = np.unravel_index(np.argmin(np.abs(table.imag)), table.shape)
assert abs(table[row, col] - D_ABS) < 1e-5
assert np.delete(np.abs(table[row].imag), col).min() > 1
print(f"absorbing film index {N_ABS:.2f}, true d {D_ABS} nm, period {2 * np.pi / k_abs:.3f} nm")
for m in range(5):
    print(f"  m {m}: d {table[row, m].real:.3f} nm, Im d {table[row, m].imag + 0.0:.3f} nm")
print(f"  other root: smallest |Im d| {np.abs(table[1 - row].imag).min():.3f} nm")


# Effects left out of the model, for the 100 nm film
def half_mix(n1, n2):
    """Bruggeman index of an equal mixture."""
    x, y = complex(n1) ** 2, complex(n2) ** 2
    h = (x + y) / 2
    return np.sqrt((h + np.sqrt(h * h + 8 * x * y)) / 4)


def convergent_rho(half_width, points):
    """Psi and Delta seen after averaging intensities over the incidence angle."""
    nodes, weights = np.polynomial.legendre.leggauss(points)
    r = np.array([maxwell_r([(N_OXIDE, D_TRUE)], angle=ANGLE + half_width * x) for x in nodes])
    Rp, Rs = weights @ np.abs(r[:, 0]) ** 2, weights @ np.abs(r[:, 1]) ** 2
    return np.sqrt(Rp / Rs) * np.exp(1j * np.angle(weights @ (r[:, 0] * r[:, 1].conj())))


effects = {
    "1 nm mixed oxide/silicon layer": maxwell_rho(
        [(N_OXIDE, D_TRUE), (half_mix(N_OXIDE, N_SILICON), 1.0)]),
    "1 nm roughness, half void": maxwell_rho(
        [(half_mix(N_OXIDE, N_AIR), 1.0), (N_OXIDE, D_TRUE - 0.5)]),
    "angle offset 0.05 deg": maxwell_rho([(N_OXIDE, D_TRUE)], angle=ANGLE + 0.05),
    "substrate index +0.01": maxwell_rho([(N_OXIDE, D_TRUE)], substrate=N_SILICON + 0.01),
    "spread of incidence angle only, +-1 deg": convergent_rho(1.0, 8),
}
print("neglected effects, shift of d (real and imaginary part):")
for name, rho in effects.items():
    shift = ordered(rho, N_OXIDE)[0] - D_TRUE
    print(f"  {name}: {shift.real:+.4f} nm, {shift.imag:+.4f} nm")
quad_shift = abs(ordered(convergent_rho(1.0, 16), N_OXIDE)[0]
                 - ordered(convergent_rho(1.0, 8), N_OXIDE)[0])
assert quad_shift < 1e-4
print(f"  incidence-angle average, 8 to 16 angles: change {quad_shift:.1e} nm")
print("every check passed")
```

Printed output:

```
random systems: worst relative miss of true X 5.7e-15
random systems: worst relative rho miss, other root 6.2e-15
wavelength 632.8 nm, angle 70.0 deg
indices: oxide 1.46, silicon 3.88-0.02j, wrong oxide 1.5
true thickness 100.0 nm; data Psi 41.23 deg, Delta 79.53 deg
rho of data 0.15925+0.86177j
a -0.21032+0.00000j, b 0.35408-0.00211j
c -0.53129+0.00000j, e -0.54224+0.00193j
kappa 0.022190 1/nm, period 283.158 nm
A -0.09524+0.03571j, B -0.37500-0.43102j, C 0.12571-0.45785j
root X -1.36058-4.46496j, |X| 4.66766, d 84.119+69.431j nm
root X -0.60389-0.79713j, |X| 1.00005, d 100.007+0.002j nm
second root over one period: smallest |Im d| 46.79 nm
100 nm film: sigma Re d 0.0364 nm, sigma Im d 0.0451 nm (sampled 0.0367, 0.0448)
3 nm film: sigma Re d 0.0180 nm, sigma Im d 0.0385 nm (sampled 0.0180, 0.0382)
assumed errors: Psi 0.02 deg, Delta 0.05 deg
100 nm film: limit on |Im d| 0.0902 nm
  index 1.46: d 100.0071+0.0022j nm; index 1.5: d 96.2246+2.8314j nm
d 3.0 nm: change of d per 0.01 of index -0.0296+0.0008j nm
d 50.0 nm: change of d per 0.01 of index -0.5703+0.2109j nm
d 100.0 nm: change of d per 0.01 of index -0.9982+0.7620j nm
d 141.6 nm: change of d per 0.01 of index -1.6587+0.6908j nm
d 200.0 nm: change of d per 0.01 of index -2.3761+0.6571j nm
d 283.2 nm: change of d per 0.01 of index -3.3111+0.0000j nm
d 3 nm: index error reaching the limit (linear) 1.0087
d 100 nm: index error reaching the limit (linear) 0.0012
Im d = 0 by varying index: index 1.45997, d 100.010 nm
3 nm film, index 1.5: d 2.89311+0.00291j nm, limit 0.0769 nm
thin-film slope of ln rho 0.00047-0.05019j 1/nm (numeric 0.00047-0.05019j)
real substrate: thickness scale factor 0.96440, Im d ratio on doubling d 4.000
half-wave film 283.158 nm, index 1.5: |X-1| 3.8e-16, d 270.617 nm
absorbing film index 1.90-0.02j, true d 400.0 nm, period 191.558+2.669j nm
  m 0: d 16.883 nm, Im d -5.338 nm
  m 1: d 208.442 nm, Im d -2.669 nm
  m 2: d 400.000 nm, Im d 0.000 nm
  m 3: d 591.558 nm, Im d 2.669 nm
  m 4: d 783.117 nm, Im d 5.338 nm
  other root: smallest |Im d| 40.300 nm
neglected effects, shift of d (real and imaginary part):
  1 nm mixed oxide/silicon layer: +0.6976 nm, -0.2493 nm
  1 nm roughness, half void: -0.0094 nm, +0.0117 nm
  angle offset 0.05 deg: -0.0120 nm, -0.1702 nm
  substrate index +0.01: +0.0372 nm, +0.0893 nm
  spread of incidence angle only, +-1 deg: +0.0029 nm, -0.0650 nm
  incidence-angle average, 8 to 16 angles: change 3.6e-14 nm
every check passed
```
